# Thomas-Fermi Screening in a Metal Gate and Its Naive Thickness Penalty: verification in Python

```python
"""
Result under test: a free-electron metal of density n has the Thomas-Fermi
length  lam = sqrt(2 eps0 E_F / (3 n e^2)),  and, if its screening charge is
local, linear and confined behind a sharp plane, it adds 3.9*lam to the
equivalent SiO2 thickness (EOT) of a gate stack.
Symbols: k_F, E_F = Fermi wave number and energy; kappa = relative oxide
permittivity; z0 = image-plane position, positive outside the metal edge.
A Kohn-Sham jellium slab (local exchange, Wigner correlation) then tests
the assumption of a sharp plane. The slab part uses Hartree atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp
from scipy.linalg import eigh, solve, solve_banded
from scipy.special import expit

e, eps0, hbar, mass = const.e, const.epsilon_0, const.hbar, const.m_e
bohr = const.physical_constants["Bohr radius"][0]
bohr_nm = bohr * 1e9
K_SIO2 = 3.9


def fermi(n):
    """Fermi wave number (1/m) and energy (J) for density n (1/m^3)."""
    k = (3 * np.pi**2 * n) ** (1 / 3)
    return k, (hbar * k) ** 2 / (2 * mass)


def tf_length(n):
    """Thomas-Fermi length in m."""
    return np.sqrt(2 * eps0 * fermi(n)[1] / (3 * n * e**2))


density = 5e28
k_f, e_f = fermi(density)
lam = tf_length(density)
lam_nm = lam * 1e9
penalty = K_SIO2 * lam_nm

# Density of states from a thermal integral over plane-wave states
temperature = 300.0
k_grid = np.linspace(0, 1.3 * k_f, 100001)
energy_grid = (hbar * k_grid) ** 2 / (2 * mass)


def thermal_density(mu):
    filling = expit((mu - energy_grid) / (const.k * temperature))
    return simpson(k_grid**2 * filling / np.pi**2, x=k_grid)


d_mu = 0.01 * e
dos_numeric = (thermal_density(e_f + d_mu)
               - thermal_density(e_f - d_mu)) / (2 * d_mu)
lam_thermal = np.sqrt(eps0 / (e**2 * dos_numeric))
assert abs(thermal_density(e_f) / density - 1) < 1e-3
assert abs(lam_thermal / lam - 1) < 1e-3


def stack_eot(kappa, thickness_nm):
    """EOT in nm from a discretized Poisson equation for oxide and metal."""
    d = 0.005
    n_ox = round(thickness_nm / d)
    n_met = round(25 * lam_nm / d)
    n_face = n_ox + n_met
    eps = np.where(np.arange(n_face) < n_ox, kappa, 1.0)
    screening = np.zeros(n_face + 1)
    screening[n_ox:] = (d / lam_nm) ** 2
    screening[n_ox] *= 0.5
    # unknown potentials at nodes 1 .. n_face-1; end values are 1 and 0
    bands = np.zeros((3, n_face - 1))
    bands[0, 1:] = -eps[1:-1]
    bands[1] = eps[:-1] + eps[1:] + screening[1:-1]
    bands[2, :-1] = -eps[1:-1]
    rhs = np.zeros(n_face - 1)
    rhs[0] = eps[0]
    phi = solve_banded((1, 1), bands, rhs)
    charge = eps[0] * (1 - phi[0]) / d
    return K_SIO2 / charge


oxide_kappa, oxide_nm = 20.0, 3.0
eot_oxide = K_SIO2 * oxide_nm / oxide_kappa
eot_total = stack_eot(oxide_kappa, oxide_nm)
penalty_high_k = eot_total - eot_oxide
penalty_sio2 = stack_eot(K_SIO2, 1.0) - 1.0
assert abs(penalty_high_k / penalty - 1) < 2e-3
assert abs(penalty_sio2 / penalty - 1) < 2e-3

# Nonlinear Thomas-Fermi screening for both signs of the gate charge
sio2_field = 0.5                                   # V/nm
linear_drop = K_SIO2 * sio2_field * lam_nm         # V
slope = linear_drop * e / e_f


def nonlinear_drop(sign):
    s = np.linspace(0, 15, 301)

    def rhs(x, y):
        return np.vstack((y[1], 2 / 3 * ((1 + y[0]) ** 1.5 - 1)))

    def ends(left, right):
        return np.array([left[1] + sign * slope, right[0]])

    start = sign * slope * np.exp(-s)
    answer = solve_bvp(rhs, ends, s, np.vstack((start, -start)), tol=1e-7)
    assert answer.success
    return answer.sol(0)[0] * e_f / e


drop_plus, drop_minus = nonlinear_drop(1), nonlinear_drop(-1)
assert abs(drop_plus / linear_drop - 1) < 0.01
assert abs(-drop_minus / linear_drop - 1) < 0.01

# Nonlocal reduction of the free-electron response at wave number 1/lam
x = 1 / (2 * k_f * lam)
lindhard = 0.5 + (1 - x**2) / (4 * x) * np.log(abs((1 + x) / (1 - x)))
sphere = quad(lambda y: y * np.log(abs((y + x) / (y - x))),
              0, 1, points=[x], limit=200)[0] / (2 * x)
assert abs(sphere - lindhard) < 1e-6


# Kohn-Sham jellium slab
n_au = density * bohr**3


def v_xc(n):
    """Local exchange and Wigner correlation potential, hartree."""
    r_s = (3 / (4 * np.pi * n)) ** (1 / 3)
    exchange = -(3 * n / np.pi) ** (1 / 3)
    correlation = -0.44 * (4 * r_s / 3 + 7.8) / (r_s + 7.8) ** 2
    return exchange + correlation


def image_plane(width, room, field=0.0):
    """Image plane z0 (bohr) of a slab with 'room' for spill-out.
    Zero field: linear response. Nonzero field: self-consistent dipole.
    With room = 0 the hard wall is half a grid step beyond the edge."""
    h = 0.15
    total = round(width / h) + 2 * round(room / h)
    z = (np.arange(total) - (total - 1) / 2) * h
    background = np.where(abs(z) < width / 2, n_au, 0.0)
    areal = background.sum() * h
    coulomb = -2 * np.pi * abs(z[:, None] - z[None, :]) * h
    kinetic = (np.eye(total) / h**2
               - (np.eye(total, k=1) + np.eye(total, k=-1)) / (2 * h**2))
    v = -0.3 * expit((width / 2 + 1 - abs(z)) / 0.7) + field * z
    converged = False
    for _ in range(100):
        levels, psi = eigh(kinetic + np.diag(v))
        psi = psi / np.sqrt(h)
        for m in range(1, total):
            top = (np.pi * areal + levels[:m].sum()) / m
            if top <= levels[m]:
                break
        filling = (top - levels[:m]) / np.pi
        n = np.maximum(psi[:, :m] ** 2 @ filling, 1e-14)
        # response of the density at fixed total charge
        local = (psi[:, :m] ** 2).sum(axis=1)
        chi = np.outer(local, local) / (np.pi * m)
        for i in range(m):
            weight = np.full(total, -1 / np.pi)
            weight[m:] = 2 * filling[i] / (levels[i] - levels[m:])
            pair = psi[:, i][:, None] * psi
            chi += (pair * weight) @ pair.T
        f_xc = (v_xc(1.001 * n) - v_xc(0.999 * n)) / (0.002 * n)
        jacobian = np.eye(total) - (coulomb + np.diag(f_xc)) @ chi * h
        residual = coulomb @ (n - background) + v_xc(n) + field * z - v
        if abs(residual).max() < 1e-8:
            converged = True
            break
        change = solve(jacobian, residual)
        v = v + change * min(1.0, 0.1 / abs(change).max())
    assert converged, "slab density did not converge"
    if field:
        dipole = h * (z @ n) / field
    else:
        dipole = h * (z @ (chi @ solve(jacobian, z))) * h
    return -2 * np.pi * dipole - width / 2


width_a, width_b, spill_room, test_field = 24.0, 30.0, 12.0, 1e-3
free_a = image_plane(width_a, spill_room)
free_b = image_plane(width_b, spill_room)
free_field = image_plane(width_a, spill_room, test_field)
wall_a = image_plane(width_a, 0.0)
wall_b = image_plane(width_b, 0.0)
# The finite field tests the response matrix; its nonlinear part is small.
assert abs(free_a - free_field) < 0.05
# Finite slabs have quantum-size oscillations of a fraction of a bohr.
assert abs(free_a - free_b) < 0.3
assert abs(wall_a - wall_b) < 0.3
# Spill-out moves the image plane from inside the edge to outside it.
assert min(free_a, free_b) > 0 > max(wall_a, wall_b)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"metal electron density: {density * 1e-6:.1e} cm^-3")
show("Fermi wave number", k_f * 1e-9, "nm^-1", 3)
show("Fermi energy", e_f / e, "eV", 3)
show("density of states 3n/(2E_F)",
     1.5 * density / (e_f / e) * 1e-27, "eV^-1 nm^-3", 3)
show("Thomas-Fermi length", lam_nm, "nm")
show("same from thermal integral at 300 K", lam_thermal * 1e9, "nm")
show("naive EOT penalty 3.9*lambda", penalty, "nm")
for other in (1e28, 1e29):
    show(f"Thomas-Fermi length at {other * 1e-6:.0e} cm^-3",
         tf_length(other) * 1e9, "nm")
show("metal series capacitance eps0/lambda", eps0 / lam * 100, "uF/cm^2", 2)
show("oxide relative permittivity", oxide_kappa, "", 1)
show("oxide thickness", oxide_nm, "nm", 1)
show("oxide EOT alone", eot_oxide, "nm")
show("stack EOT from Poisson solution", eot_total, "nm")
show("penalty from Poisson, high-k oxide", penalty_high_k, "nm")
show("penalty from Poisson, 1 nm SiO2", penalty_sio2, "nm")
show("capacitance loss from naive penalty",
     100 * (1 - eot_oxide / eot_total), "percent", 1)
show("SiO2-equivalent field", sio2_field, "V/nm", 2)
show("field just inside metal plane", K_SIO2 * sio2_field, "V/nm", 3)
show("linear potential drop in metal", linear_drop, "V", 5)
show("nonlinear drop, electrons accumulated", drop_plus, "V", 5)
show("nonlinear drop, electrons depleted", drop_minus, "V", 5)
show("Fermi wavelength", 2 * np.pi / k_f * 1e9, "nm", 3)
show("k_F*lambda", k_f * lam, "", 3)
show("x = 1/(2 k_F lambda)", x, "", 3)
show("Lindhard factor at 1/lambda", lindhard, "", 3)
show("same from Fermi-sphere integral", sphere, "", 3)
show("jellium slab width A", width_a * bohr_nm, "nm", 3)
show("jellium slab width B", width_b * bohr_nm, "nm", 3)
show("image plane z0, free spill-out, slab A", free_a * bohr_nm, "nm")
show("image plane z0, free spill-out, slab B", free_b * bohr_nm, "nm")
show("slab A free spill-out, finite field", free_field * bohr_nm, "nm")
show("image plane z0, hard wall, slab A", wall_a * bohr_nm, "nm")
show("image plane z0, hard wall, slab B", wall_b * bohr_nm, "nm")
free_mean = (free_a + free_b) / 2 * bohr_nm
wall_mean = (wall_a + wall_b) / 2 * bohr_nm
show("mean z0, free spill-out", free_mean, "nm", 3)
show("mean z0, hard wall", wall_mean, "nm", 3)
show("-3.9*z0, free spill-out", -K_SIO2 * free_mean, "nm", 2)
show("-3.9*z0, hard wall", -K_SIO2 * wall_mean, "nm", 2)
print("no test failed")
```

Printed output:

```
metal electron density: 5.0e+22 cm^-3
Fermi wave number: 11.397 nm^-1
Fermi energy: 4.949 eV
density of states 3n/(2E_F): 15.155 eV^-1 nm^-3
Thomas-Fermi length: 0.0604 nm
same from thermal integral at 300 K: 0.0604 nm
naive EOT penalty 3.9*lambda: 0.2355 nm
Thomas-Fermi length at 1e+22 cm^-3: 0.0790 nm
Thomas-Fermi length at 1e+23 cm^-3: 0.0538 nm
metal series capacitance eps0/lambda: 14.66 uF/cm^2
oxide relative permittivity: 20.0
oxide thickness: 3.0 nm
oxide EOT alone: 0.5850 nm
stack EOT from Poisson solution: 0.8203 nm
penalty from Poisson, high-k oxide: 0.2353 nm
penalty from Poisson, 1 nm SiO2: 0.2353 nm
capacitance loss from naive penalty: 28.7 percent
SiO2-equivalent field: 0.50 V/nm
field just inside metal plane: 1.950 V/nm
linear potential drop in metal: 0.11776 V
nonlinear drop, electrons accumulated: 0.11752 V
nonlinear drop, electrons depleted: -0.11799 V
Fermi wavelength: 0.551 nm
k_F*lambda: 0.688
x = 1/(2 k_F lambda): 0.726
Lindhard factor at 1/lambda: 0.799
same from Fermi-sphere integral: 0.799
jellium slab width A: 1.270 nm
jellium slab width B: 1.588 nm
image plane z0, free spill-out, slab A: 0.0714 nm
image plane z0, free spill-out, slab B: 0.0698 nm
slab A free spill-out, finite field: 0.0714 nm
image plane z0, hard wall, slab A: -0.0946 nm
image plane z0, hard wall, slab B: -0.0949 nm
mean z0, free spill-out: 0.071 nm
mean z0, hard wall: -0.095 nm
-3.9*z0, free spill-out: -0.28 nm
-3.9*z0, hard wall: 0.37 nm
no test failed
```
